# Refraction-corrected Bragg law of a periodic multilayer

**Problem.** A stack of $N$ identical bilayers of period $\Lambda$ is illuminated with X-rays of vacuum wavelength $\lambda$. Derive the grazing angle $\theta_m$ of reflection order $m$ to first order in the refractive decrements, and establish the conditions under which the reflectivity has its maximum at that angle. Evaluate the result for a model of a tungsten–boron carbide mirror.

## 1. Premises and conventions

**P1. Geometry.** The coordinate $z$ is the depth below the top surface. The stack fills $0<z<N\Lambda$ and has vacuum on both sides. Each period consists of a layer A of thickness $\Gamma\Lambda$ followed by a layer B of thickness $(1-\Gamma)\Lambda$, with $0<\Gamma<1$. The interfaces are plane, sharp and laterally unbounded.

**P2. Wave.** The incident wave is plane and monochromatic, with time dependence $e^{-i\omega t}$ and vacuum wavenumber $k=2\pi/\lambda$. It is s-polarised: the plane of incidence is the $xz$ plane and the electric field points along $y$. The grazing angle $\theta$ is measured in vacuum, from the surface.

**P3. Materials.** The layers are homogeneous, isotropic, linear and non-magnetic, with refractive indices

$$n_j=1-\delta_j+i\beta_j ,\qquad j=A,B .$$

The decrements $\delta_j$ and the absorption indices $\beta_j$ are non-negative. A layer with $\beta_j=0$ is called transparent. For any layer property $q$, the thickness-weighted mean and the contrast are

$$\bar q=\Gamma q_A+(1-\Gamma)\,q_B ,\qquad \Delta q=q_A-q_B .$$

**P4. Weak refraction.** For a positive integer $m$ define

$$s_m=\frac{m\lambda}{2\Lambda},\qquad \eta=\frac{2\max_j|\delta_j-i\beta_j|}{s_m^2}. \tag{1}$$

We require $\eta\ll1$ and $s_m^2+2\bar\delta<1$. The definition of $s_m$ gives the relation $k\Lambda=m\pi/s_m$, which is used repeatedly.

**P5. Many periods.** The reflectivity near order $m$ is evaluated in the limit $\eta\to0$, $N\to\infty$, with $N\eta$, $m$, $s_m$ and $\Gamma$ held fixed. The product $N\eta$ may have any value, so multiple reflection is retained.

## 2. The wave equation in the stack

The structure is invariant under translation along $x$, so the tangential wavenumber $k\cos\theta$ of the incident wave is the same in every layer. The field therefore has the form

$$E_y=E(z)\,e^{i(kx\cos\theta-\omega t)} .$$

This field does not depend on $y$ and thus has zero divergence. Maxwell's equations then reduce to the Helmholtz equation $\nabla^2E_y+k^2n^2E_y=0$. With a prime for $d/dz$, it reads

$$E''+k^2\left(n^2-\cos^2\theta\right)E=0 .$$

Introduce $u=1-n^2$. Since $n^2-\cos^2\theta=\sin^2\theta-u$,

$$E''+k^2\left[\sin^2\theta-u(z)\right]E=0 . \tag{2}$$

The tangential electric field is proportional to $E$ and the tangential magnetic field to $E'$. Both $E$ and $E'$ are therefore continuous at each interface.

Squaring the refractive index of P3 gives

$$u_j=2(\delta_j-i\beta_j)-(\delta_j-i\beta_j)^2 . \tag{3}$$

By (1) the first term has modulus at most $\eta s_m^2$. The second has modulus at most $\eta^2s_m^4/4$, which is below $\eta^2s_m^2/4$ because $s_m<1$. To first order in $\eta$ we may thus put $u_j=2\delta_j-2i\beta_j$.

Inside layer $j$, the solutions of (2) are $e^{\pm ikw_jz}$, where

$$w_j=\sqrt{\sin^2\theta-u_j}\,. \tag{4}$$

In vacuum the corresponding quantity is $w_0=\sin\theta$. Equation (4) is Snell's law written for the normal component of the wave vector. A positive decrement makes this component smaller in a transparent layer than in vacuum.

## 3. The phase condition and the mean decrement

Take transparent layers and an angle with $\sin^2\theta>u_j$, so that both $w_j$ are real and positive. Compare the wave reflected once at some interface with the wave reflected once at the equivalent interface one period deeper. The second wave crosses one layer A and one layer B twice. Its additional propagation phase is

$$2k\left[\Gamma\Lambda\,w_A+(1-\Gamma)\Lambda\,w_B\right]=2k\Lambda\,\bar w .$$

The contributions of all periods add in phase when this equals $2\pi m$. With $k\Lambda=m\pi/s_m$, the condition becomes

$$\bar w=s_m . \tag{5}$$

Equation (5) contains a mean of square roots, whereas (4) gives the mean of the squares directly:

$$\overline{w^2}=\sin^2\theta-\bar u .$$

The two are connected by the variance of a quantity that takes two values. Expanding the square of the mean and collecting terms,

$$\overline{w^2}-\bar w^2=\Gamma(1-\Gamma)\left(w_A^2-2w_Aw_B+w_B^2\right)=\Gamma(1-\Gamma)(w_A-w_B)^2 .$$

From (4), $w_B^2-w_A^2=\Delta u$, so $w_B-w_A=\Delta u/(w_A+w_B)$. Inserting this and (5) into the variance gives, without any expansion,

$$\sin^2\theta=s_m^2+\bar u+\Gamma(1-\Gamma)\,\frac{(\Delta u)^2}{(w_A+w_B)^2}. \tag{6}$$

The last term is bounded by three inequalities. First, $\Gamma(1-\Gamma)\le1/4$. Second, both $u_j$ lie between $0$ and $\eta s_m^2$, so $|\Delta u|\le\eta s_m^2$. Third, $w_A+w_B\ge\bar w=s_m$. The last term of (6) therefore lies between $0$ and $\eta^2s_m^2/4$.

By (3), $\bar u=2\bar\delta-\overline{\delta^2}$, and $\overline{\delta^2}$ lies in the same interval. These two second-order terms enter (6) with opposite signs, so the angle that satisfies the phase condition obeys

$$\left|\sin^2\theta-s_m^2-2\bar\delta\,\right|\le\tfrac14\eta^2s_m^2 .$$

To first order in $\eta$ this angle is $\theta_m$, defined by

$$\boxed{\;\sin^2\theta_m=\left(\frac{m\lambda}{2\Lambda}\right)^2+2\bar\delta,\qquad \bar\delta=\Gamma\delta_A+(1-\Gamma)\,\delta_B\;} \tag{7}$$

The weights are the thickness fractions because each layer contributes to the phase in proportion to its thickness.

This argument counts single reflections. To locate the maximum of the reflectivity with multiple reflection and absorption included, we now solve (2).

## 4. Propagation through one period

### Forward and backward amplitudes

From here on $u$ may be complex. Define

$$a=\frac12\left(E+\frac{E'}{ikw_0}\right),\qquad b=\frac12\left(E-\frac{E'}{ikw_0}\right).$$

Both functions are continuous at the interfaces. In vacuum, $a$ is the wave travelling towards increasing $z$ and $b$ is the wave travelling back. The definitions give $a+b=E$ and $ikw_0(a-b)=E'$, so that, with (2),

$$(a+b)'=ikw_0\,(a-b),\qquad (a-b)'=ik\left(w_0-\frac{u}{w_0}\right)(a+b).$$

Half the sum and half the difference of these equations are

$$a'=ikw_0\,a-\frac{iku}{2w_0}(a+b),\qquad b'=-ikw_0\,b+\frac{iku}{2w_0}(a+b).$$

Remove the rapid oscillation belonging to order $m$ by writing

$$a=\tilde a\,e^{iQz},\qquad b=\tilde b\,e^{-iQz},\qquad Q=ks_m=\frac{m\pi}{\Lambda}.$$

The column vector $V=(\tilde a,\tilde b)^{\mathsf T}$ then obeys $V'=C(z)\,V$, with

$$C=ik\begin{pmatrix} w_0-s_m-\dfrac{u}{2w_0} & -\dfrac{u}{2w_0}\,e^{-2iQz}\\[2ex] \dfrac{u}{2w_0}\,e^{2iQz} & -w_0+s_m+\dfrac{u}{2w_0}\end{pmatrix}. \tag{8}$$

No approximation has entered (8). The functions $u(z)$ and $e^{\pm2iQz}$ have period $\Lambda$, so one and the same matrix $P$ carries $V$ across each period.

### First order in the refraction

Consider angles for which $\sin^2\theta-s_m^2$ is of order $\eta s_m^2$. This range contains $\theta_m$, and within it $w_0=s_m[1+O(\eta)]$. Because $k\Lambda=m\pi/s_m$, every element of $\Lambda C$ is of order $\eta$. Iterating the integral equation

$$V(z)=V(0)+\int_0^zC(z_1)V(z_1)\,dz_1$$

once gives

$$P=\mathbb 1+\int_0^\Lambda C\,dz+O(\eta^2).$$

In the diagonal elements, the integral replaces $u$ by its thickness-weighted mean $\bar u$. We also use $w_0-s_m=(\sin^2\theta-s_m^2)/(w_0+s_m)$ and replace $w_0$ by $s_m$ in the denominators, which changes the result at order $\eta^2$. The upper diagonal element becomes $i\psi$, with the detuning per period

$$\psi=\frac{m\pi}{2s_m^2}\left(\sin^2\theta-s_m^2-2\bar\delta+2i\bar\beta\right). \tag{9}$$

For the off-diagonal elements, write $u(z)$ as the constant $u_B$ plus the excess $\Delta u$ in layer A. The constant contributes nothing, since $e^{\pm2iQz}$ completes $m$ cycles in one period. With $\alpha=m\pi\Gamma$, the excess gives

$$\int_0^\Lambda u\,e^{\pm2iQz}dz=\Delta u\int_0^{\Gamma\Lambda}e^{\pm2iQz}dz=\Lambda\,\Delta u\,\frac{\sin\alpha}{m\pi}\,e^{\pm i\alpha}.$$

Multiplication by $k/(2s_m)$ yields $g\,e^{\pm i\alpha}$, with the coupling per period

$$g=\frac{(\Delta\delta-i\Delta\beta)\sin\alpha}{s_m^2}. \tag{10}$$

Collecting the four elements,

$$P=\mathbb 1+G+O(\eta^2),\qquad G=\begin{pmatrix} i\psi & -ig\,e^{-i\alpha}\\ ig\,e^{i\alpha} & -i\psi\end{pmatrix}. \tag{11}$$

The mean of the profile thus sets the detuning, and its $m$th Fourier coefficient sets the coupling. If $m\Gamma$ is an integer, then $g=0$ and order $m$ is absent at first order in $\eta$. In what follows $g\ne0$.

## 5. Reflectivity of the whole stack

### The reflection amplitude

Equation (11) can be written $P=\exp[G+O(\eta^2)]$, so that

$$P^N=\exp\left[NG+O(N\eta^2)\right].$$

In the limit P5, the matrix $NG$ stays finite while $N\eta^2=(N\eta)\,\eta$ tends to zero. Hence $P^N\to e^{NG}$.

Multiplying out (11) shows that

$$G^2=\gamma^2\,\mathbb 1,\qquad \gamma^2=g^2-\psi^2 .$$

The even and odd terms of the exponential series can therefore be summed separately:

$$e^{NG}=\cosh(N\gamma)\,\mathbb 1+f\,G,\qquad f=\frac{\sinh N\gamma}{\gamma}.$$

Both $\cosh N\gamma$ and $f$ are even in $\gamma$, so the choice of root does not matter. At $\gamma=0$, $f=N$.

At the top surface $V(0)=(1,r)^{\mathsf T}$, where $r$ is the reflection amplitude. No wave arrives from below, so $\tilde b(N\Lambda)=0$. The second row of $V(N\Lambda)=e^{NG}V(0)$ then reads

$$ig\,e^{i\alpha}f+\left(\cosh N\gamma-i\psi f\right)r=0 ,$$

and therefore

$$r=\frac{-ig\,e^{i\alpha}f}{\cosh N\gamma-i\psi f},\qquad R=|r|^2 . \tag{12}$$

Suppose the lower vacuum is replaced by a substrate whose $u_s$ is of order $\eta s_m^2$. The transmitted wave then has $E'=ikw_sE$, with $w_s$ given by (4), and the lower boundary condition becomes $b/a=(w_0-w_s)/(w_0+w_s)$. This ratio is of order $\eta$ and vanishes in the limit P5. Equation (12) therefore holds for a stack on such a substrate as well.

### The maximum for transparent layers

For $\beta_A=\beta_B=0$, the quantities $\psi$, $g$ and $\gamma^2$ are real, and so are $f$ and $\cosh N\gamma$. Since $\cosh^2N\gamma=1+\gamma^2f^2$, the squared modulus of the denominator in (12) is

$$1+\gamma^2f^2+\psi^2f^2=1+g^2f^2 .$$

It follows that

$$\frac{R}{1-R}=g^2f^2 . \tag{13}$$

The coupling $g$ does not depend on the angle, so $R$ is largest where $|f|$ is largest. There are two ranges to examine.

- For $|\psi|<|g|$, $\gamma$ is real. The series $f=N+N^3\gamma^2/6+\dots$ has positive coefficients, so $f$ exceeds $N$ and increases with $\gamma^2=g^2-\psi^2$. It is greatest at $\psi=0$.
- For $|\psi|\ge|g|$, $\gamma$ is imaginary or zero. Then $|f|=|\sin(N|\gamma|)|/|\gamma|\le N$.

The highest maximum is therefore at $\psi=0$. By (9) this is the angle $\theta_m$ of (7), whatever the value of $N\eta$. At this angle $\gamma=|g|$, and (13) gives

$$R_{\max}=\tanh^2(Ng). \tag{14}$$

In the range $|\psi|<|g|$, the eigenvalues $\pm\gamma$ of $G$ are real, so the two wave solutions grow or decay exponentially with depth. This range is the stop band. By (9) and (10) it is

$$\left|\sin^2\theta-\sin^2\theta_m\right|<W_m,\qquad W_m=\frac{2\,|\Delta\delta\,\sin\alpha|}{m\pi}. \tag{15}$$

The mean decrement fixes the centre of the band, and the contrast fixes its width.

## 6. Absorbing layers

For $\bar\beta>0$, separate the real and imaginary parts as $\psi=\psi_0+i\mu$ and $g=g_\delta-ig_\beta$. From (9) and (10),

$$\psi_0=\frac{m\pi}{2s_m^2}\left(\sin^2\theta-\sin^2\theta_m\right),\qquad \mu=\frac{m\pi\bar\beta}{s_m^2},$$

$$g_\delta=\frac{\Delta\delta\,\sin\alpha}{s_m^2},\qquad g_\beta=\frac{\Delta\beta\,\sin\alpha}{s_m^2}.$$

A change of angle changes $\psi_0$ and leaves the other three quantities fixed. We treat two limits of (12), both taken after the limit P5.

### Weak reflection

For $N|g|\ll1$, keep the term of (12) that is linear in $g$. This amounts to putting $\gamma^2=-\psi^2$, so that $f=\sin(N\psi)/\psi$ and the denominator equals $e^{-iN\psi}$. Then

$$r=-ig\,e^{i\alpha}\,e^{iN\psi}\,\frac{\sin N\psi}{\psi}=-ig\,e^{i\alpha}\int_0^Ne^{2i\psi_0\nu}\,e^{-2\mu\nu}\,d\nu .$$

By the triangle inequality, the modulus of the integral is at most $\int_0^Ne^{-2\mu\nu}d\nu$. Equality requires the phase of the integrand to be constant, which means $\psi_0=0$. In weak reflection the maximum thus lies at $\theta_m$ for any strength of absorption.

### Thick stack

We first show that $\mu>|g_\beta|$. Let $\Gamma_<$ be the smaller of $\Gamma$ and $1-\Gamma$. Then $|\sin\alpha|=|\sin(m\pi\Gamma_<)|<m\pi\Gamma_<$, and $\bar\beta\ge\Gamma_<(\beta_A+\beta_B)\ge\Gamma_<|\Delta\beta|$. Together these give the inequality.

Consequently $\psi+g$ and $\psi-g$ both have positive imaginary parts. Their product, $-\gamma^2$, cannot be real and non-negative, so $\gamma$ has a non-zero real part. Choose the root with $\operatorname{Re}\gamma>0$. For $N\operatorname{Re}\gamma\to\infty$, the ratio $f/\cosh N\gamma$ tends to $1/\gamma$, and (12) becomes

$$r=e^{i\alpha}\rho,\qquad \rho=\frac{g}{\psi+i\gamma}.$$

Since $(\psi+i\gamma)(\psi-i\gamma)=g^2$, we also have $\rho=(\psi-i\gamma)/g$. Adding this to $1/\rho$ eliminates $\gamma$:

$$\psi=\frac g2\left(\rho+\frac1\rho\right). \tag{16}$$

Write $\rho=e^{-\tau+i\chi}$, so that $R=e^{-2\tau}$. A passive stack has $R\le1$, hence $\tau\ge0$. The right side of (16) is $g\,(\cosh\tau\cos\chi-i\sinh\tau\sin\chi)$, whose real and imaginary parts give

$$\psi_0=g_\delta\cosh\tau\cos\chi-g_\beta\sinh\tau\sin\chi ,$$

$$\mu=-g_\beta\cosh\tau\cos\chi-g_\delta\sinh\tau\sin\chi .$$

The Cauchy–Schwarz inequality, applied to the second equation, yields

$$\mu^2\le g_\beta^2\cosh^2\tau+g_\delta^2\sinh^2\tau=g_\beta^2+|g|^2\sinh^2\tau .$$

The smallest $\tau$, and with it the largest reflectivity, is therefore given by

$$\sinh^2\tau_{\min}=\frac{\mu^2-g_\beta^2}{|g|^2},\qquad R_{\max}=e^{-2\tau_{\min}} . \tag{17}$$

Equality is reached for $\cos\chi=-g_\beta\cosh\tau/\mu$ and $\sin\chi=-g_\delta\sinh\tau/\mu$. Inserting these values into the equation for $\psi_0$ gives

$$\psi_0=-\frac{g_\delta g_\beta}{\mu}\left(\cosh^2\tau-\sinh^2\tau\right)=-\frac{g_\delta g_\beta}{\mu}.$$

In terms of the angle, the maximum of a thick absorbing stack lies at

$$\sin^2\theta_{\rm peak}=\sin^2\theta_m-2\,\Delta\delta\,\frac{\Delta\beta}{\bar\beta}\left(\frac{\sin\alpha}{m\pi}\right)^2 . \tag{18}$$

The displacement is of first order in the decrements, like the term $2\bar\delta$ in (7). Because $|g_\beta|<\mu$, it does not carry the maximum outside the band (15). It is towards smaller angles when the layer with the larger decrement also has the larger absorption index.

## 7. Result and consequences

Under P1–P5, equation (7) gives the centre of the stop band and the reflectivity maximum of a transparent stack. It also gives the maximum of an absorbing stack in weak reflection. For a thick absorbing stack, the maximum is displaced from (7) according to (18). Written as a condition on the period, the premise $\eta\ll1$ reads

$$\Lambda^2\ll\frac{m^2\lambda^2}{8\max_j|\delta_j-i\beta_j|}.$$

**Angular shift.** Let $\theta_m^0=\arcsin s_m$ be the Bragg angle without refraction. The identity $\sin^2\theta_m-\sin^2\theta_m^0=\sin(\theta_m+\theta_m^0)\sin(\theta_m-\theta_m^0)$ turns (7) into

$$\theta_m-\theta_m^0=\frac{2\bar\delta}{\sin2\theta_m^0}$$

to first order in $\bar\delta$, with the angles in radians. Refraction moves each order to a larger grazing angle.

**Apparent period.** If $\theta_m$ is inserted in the uncorrected Bragg law, the period obtained is

$$\Lambda_{\rm app}=\frac{m\lambda}{2\sin\theta_m}=\frac{\Lambda}{\sqrt{1+2\bar\delta/s_m^2}}, \tag{19}$$

which is smaller than $\Lambda$ for $\bar\delta>0$ and approaches $\Lambda$ as $m$ increases.

**Period and decrement from two orders.** By (7), $\sin^2\theta_m$ is a linear function of $m^2$, with slope $(\lambda/2\Lambda)^2$ and intercept $2\bar\delta$. Solving the equations of two orders $l<m$ gives

$$\Lambda=\frac\lambda2\sqrt{\frac{m^2-l^2}{\sin^2\theta_m-\sin^2\theta_l}},\qquad \bar\delta=\frac{m^2\sin^2\theta_l-l^2\sin^2\theta_m}{2(m^2-l^2)}. \tag{20}$$

## 8. Transparent stack without expansion

To test (7) at finite $N$ and $\eta$, we solve (2) layer by layer under P1–P3, with $\beta_j=0$. Within layer $j$ the field is a combination of $\cos kw_jz$ and $\sin kw_jz$. The vector $(E,E'/k)^{\mathsf T}$ is therefore carried across the layer by

$$M_j=\begin{pmatrix}\cos\varphi_j & w_j^{-1}\sin\varphi_j\\ -w_j\sin\varphi_j & \cos\varphi_j\end{pmatrix},$$

where $\varphi_A=kw_A\Gamma\Lambda$ and $\varphi_B=kw_B(1-\Gamma)\Lambda$. The period matrix $M=M_BM_A$ has determinant 1. With $D=\tfrac12\operatorname{tr}M$, the Cayley–Hamilton theorem gives $M^2=2DM-\mathbb 1$, and induction gives

$$T=M^N=U_{N-1}(D)\,M-U_{N-2}(D)\,\mathbb 1 .$$

Here $U_n$ are the Chebyshev polynomials of the second kind. For $|D|=\cosh\kappa>1$, they satisfy $|U_{N-1}|=\sinh(N\kappa)/\sinh\kappa$.

The matrix $T$ maps the vector $(1+r,\;iw_0(1-r))^{\mathsf T}$ at the top surface onto a multiple of $(1,\;iw_0)^{\mathsf T}$ at the bottom. Solving this condition for $r$,

$$r=-\frac{T_{21}/w_0+w_0T_{12}+i(T_{22}-T_{11})}{T_{21}/w_0-w_0T_{12}-i(T_{22}+T_{11})}.$$

The squared modulus of the denominator exceeds that of the numerator by $4\det T=4$. The multiple of the unit matrix in $T$ drops out of the numerator, which leaves

$$\frac{R}{1-R}=\frac{U_{N-1}^2(D)}{4}\left[\left(\frac{M_{21}}{w_0}+w_0M_{12}\right)^2+(M_{22}-M_{11})^2\right]. \tag{21}$$

## 9. Numerical illustration

A tungsten–boron carbide mirror has a period of 2 nm and is used at a photon energy of 10 keV. We represent it by a model stack in which layer A stands for tungsten and layer B for boron carbide. The following round values are assumed parameters, and all results below are those of the model:

- thickness fraction $\Gamma$ = 0.4 and number of periods $N$ = 100;
- decrements $\delta_A$ = 3 × 10⁻⁵ and $\delta_B$ = 5 × 10⁻⁶;
- absorption indices $\beta_A$ = 2 × 10⁻⁶ and $\beta_B$ = 10⁻⁸, which are set to zero until step (d).

**(a) Wavelength and mean decrement.** Dividing $hc$ by the photon energy gives $\lambda$ = 0.12398 nm, so $s_1$ = 0.030996 and $s_1^2$ = 9.608 × 10⁻⁴. The mean decrement is $\bar\delta$ = 1.50 × 10⁻⁵. Equation (7) then gives $\sin^2\theta_1$ = 9.908 × 10⁻⁴.

**(b) The first three orders.** The table compares (7) and (14) with the maximum of (21), located numerically inside each stop band.

| Quantity | $m=1$ | $m=2$ | $m=3$ |
|---|---|---|---|
| $\eta$ | 0.0625 | 0.0156 | 0.00694 |
| $\theta_m^0$, without refraction (degrees) | 1.7762 | 3.5542 | 5.3355 |
| $\theta_m$ from (7) (degrees) | 1.8038 | 3.5680 | 5.3448 |
| Angle of the maximum of (21) (degrees) | 1.8036 | 3.5679 | 5.3449 |
| Shift $\theta_m-\theta_m^0$ (degrees) | 0.0275 | 0.0139 | 0.0093 |
| $R_{\max}$ from (14) | 0.972 | 0.133 | 0.0283 |
| $R_{\max}$ from (21) | 0.972 | 0.137 | 0.0279 |
| $\Lambda_{\rm app}$ from (19) (nm) | 1.9695 | 1.9922 | 1.9965 |

Among these three orders, the largest difference between (7) and the maximum of (21) is 1.3 % of the refractive shift.

By (15), the first stop band has the half-width $W_1$ = 1.51 × 10⁻⁵ in $\sin^2\theta$ and extends from 1.7899° to 1.8175°. Since $2\bar\delta$ = 3.00 × 10⁻⁵ exceeds $W_1$, the uncorrected Bragg angle lies outside the band.

**(c) Recovering the period.** The uncorrected law, applied to $\theta_1$, underestimates the period by 1.5 %. Inserting the first- and second-order maxima of (21) into (20) instead returns $\Lambda$ = 2.0001 nm and $\bar\delta$ = 1.49 × 10⁻⁵.

**(d) The thick absorbing mirror.** Now include the assumed absorption indices and let the stack be thick in the sense of Section 6, $N\operatorname{Re}\gamma\to\infty$. For the first order, $\mu$ = 0.00264, $g_\delta$ = 0.0247 and $g_\beta$ = 0.00197. The displacement in (18) lowers $\sin^2\theta$ by 1.13 × 10⁻⁵, which is 38 % of the refraction term $2\bar\delta$. The model's first-order reflectivity then reaches 0.869, by (17), at a grazing angle of 1.7934°. This angle lies between the uncorrected Bragg angle of 1.7762° and the refraction-corrected Bragg angle $\theta_1$ = 1.8038°.